# How an AlAs well's density of states responds to width, valley splitting and side walls

**Question.** A model AlAs quantum well holds electrons in two in-plane X valleys. How does its density of states respond when (1) the well is made twice as wide, (2) the valleys are split in energy, (3) side walls turn the well into a wire, or (4) end walls turn that wire into a dot?

## Model and conventions

The well normal is $z$. Each valley is a parabolic ellipsoid with a long-axis mass $m_l$ and a transverse mass $m_t$. Valley X$_x$ has its long axis along $x$, valley X$_y$ along $y$, so both have mass $m_t$ along $z$. The assumed masses are $m_l$ = 1.0 and $m_t$ = 0.2 electron masses. The X$_z$ valley is assumed to lie above all energies used and is left out.

All walls are infinitely high, electrons do not interact, and the temperature is zero. Energies $E$ start at the bulk X edge. The factor $g$ is the spin degeneracy 2 times the number of valleys sharing an edge. A step function counts as 1 at its edge.

The well has width $L$ = 10 nm. Its levels are

$$E_n=\frac{\hbar^2\pi^2n^2}{2m_tL^2},\qquad n=1,2,\dots$$

so $E_1$ = 18.8 meV.

## The result to reason from

With periodic boundary conditions along the free directions, each free direction contributes one orbital state per $2\pi/\text{length}$ in $k$. Let $\varepsilon=E-E_n$ be the energy above a subband edge.

- **2D:** the states below $\varepsilon$ fill an ellipse of area $2\pi\sqrt{m_xm_y}\,\varepsilon/\hbar^2$. Multiplying by $g/(2\pi)^2$ and differentiating gives $g_{2D}=g\sqrt{m_xm_y}/(2\pi\hbar^2)$ per subband and unit area, for $\varepsilon\ge0$.
- **1D:** they fill a segment of length $2\sqrt{2m\varepsilon}/\hbar$, where $m$ is the mass along the wire. Hence $g_{1D}=\dfrac{g}{2\pi\hbar}\sqrt{\dfrac{2m}{\varepsilon}}$ per subband and unit length, for $\varepsilon>0$.
- **0D:** no free direction remains, so each level gives $g_{0D}=g\,\delta(E-E_n)$.
- **3D:** they fill an ellipsoid, and $g_{3D}=\dfrac{g\sqrt{2m_xm_ym_zE}}{2\pi^2\hbar^3}$ per unit volume.

For the well, $g=4$ and $\sqrt{m_xm_y}=\sqrt{m_lm_t}$ in both valleys. Each step is therefore 3.74 × 10¹⁴ per eV and cm² high.

## Change 1: double the well width

**Reasoning.** The step height contains no $L$, so it stays the same. The edges scale as $1/L^2$ and drop to a quarter, so more steps fit below a fixed energy. To compare with bulk, divide the staircase by $L$. The number of open subbands is $\lfloor u\rfloor$, the integer part of

$$u=\frac{L\sqrt{2m_tE}}{\pi\hbar},\qquad \frac{\lfloor u\rfloor\,g_{2D}/L}{g_{3D}}=\frac{\lfloor u\rfloor}{u}.$$

The ratio is 1 when $u$ is a positive integer, that is, at $E=E_n$. The staircase thus touches the bulk curve at the upper corner of each riser and lies below it elsewhere. Doubling $L$ doubles $u$. Since $2\lfloor u\rfloor$ is an integer no larger than $2u$, we have $\lfloor 2u\rfloor\ge2\lfloor u\rfloor$: the density per volume rises or stays equal.

**Calculation.** At $E$ = 150 meV, $u$ goes from 2.82 to 5.65, and the open subbands go from 2 to 5.

| Quantity at this energy | Value per eV and cm³ |
|---|---|
| Original well, divided by $L$ | 7.47 × 10²⁰ |
| Doubled well, divided by $2L$ | 9.34 × 10²⁰ |
| Bulk, same two valleys | 1.06 × 10²¹ |

The density per volume grows by a factor of 1.25. Because $u-\lfloor u\rfloor<1$, the relative deficit from bulk is below $1/u$, so it vanishes as $L\to\infty$ at fixed $E>0$.

## Change 2: split the valleys

Return to the original width and fix the sheet density at $n_s$ = 3 × 10¹² per cm². Lower X$_x$ by $\Delta/2$ and raise X$_y$ by $\Delta/2$.

**Reasoning.** Each valley contributes a flat density $D_v=g_{2D}/2$. While both are occupied, X$_x$ gains as many electrons as X$_y$ loses, with the Fermi level unmoved. Its density of states does not change either. The response sets in when X$_y$ empties: half the step is then gone, and the Fermi level must stand twice as far above the occupied edge as it did before the splitting.

**Calculation.** Without splitting, $E_F-E_1=n_s/(2D_v)$ = 8.03 meV. X$_y$ is empty once $\Delta\ge n_s/D_v$ = 16.1 meV.

- For $\Delta$ = 10 meV, $E_F-E_1$ remains 8.03 meV. The population difference becomes $D_v\Delta$ = 1.87 × 10¹² per cm².
- For $\Delta$ = 20 meV, all electrons are in X$_x$. The Fermi level lies 16.1 meV above that valley's edge, and $E_F-E_1=n_s/D_v-\Delta/2$ = 6.06 meV. The density of states at $E_F$ falls from 3.74 × 10¹⁴ to 1.87 × 10¹⁴ per eV and cm².

## Change 3: add side walls

Remove the splitting. Place walls across $y$ at a spacing $W$ = 30 nm, leaving $x$ free.

**Reasoning.** X$_y$ has the heavy mass across the wire, so its confinement energy is lower and it fills first. It has the light mass along the wire, so its density of states is smaller at equal $\varepsilon$. The side walls therefore split the valleys, and each subband now has $g=2$.

**Calculation.** Above $E_1$, the edges are $p^2w_l$ for X$_y$ and $p^2w_t$ for X$_x$, with $p=1,2,\dots$ and

$$w_{l,t}=\frac{\hbar^2\pi^2}{2m_{l,t}W^2}.$$

Here $w_l$ = 0.418 meV and $w_t$ = 2.09 meV, a splitting of 1.67 meV between the lowest edges. At $\varepsilon$ = 1 meV, one subband contributes 23.1 per eV and nm in X$_y$ and 51.6 in X$_x$. The ratio is $\sqrt{m_l/m_t}$ = 2.24.

Since $w_t=5w_l$, two X$_y$ subbands open before X$_x$ does. Integrating their densities up to $w_t$ gives

$$n_{1D}=\frac{2}{W}\sqrt{\frac{m_t}{m_l}}\,(2+1).$$

Up to 89.4 electrons per µm can thus enter the wire while X$_x$ stays empty.

## Change 4: add end walls

Keep the wire and close it along $x$ at the same spacing $W$.

**Reasoning.** The new walls act on the light mass of X$_y$ and the heavy mass of X$_x$. They raise X$_y$ more, by just the amount needed to undo the splitting. The valleys become degenerate again, and the continuous density becomes a set of spikes.

**Calculation.** X$_y$ rises by $w_t$ and X$_x$ by $w_l$. Both ground levels end at $E_1+w_l+w_t$, which is 2.51 meV above $E_1$. This level has $g=4$ and holds four electrons. The next level puts the second standing wave along a long axis and costs $3w_l$ = 1.25 meV more. Between the two levels the density of states is zero, whereas the open wire has a nonzero density there.

## Summary of responses

| Change | Response |
|---|---|
| Width doubled | Same step height; edges at one quarter; density per volume equal or higher |
| Valleys split at fixed $n_s$ | No change at $E_F$ until one valley empties; then half the density |
| Side walls added | X$_y$ below X$_x$; inverse-square-root peaks |
| End walls added | Valley degeneracy restored; discrete levels |